# Interface charge and effective work function from flat-band voltage versus oxide thickness: test program

```python
"""
Result under test: for gate stacks differing only in dielectric thickness,
with all the dielectric's net charge in a sheet at the semiconductor interface,
    V_FB = Phi - Q*T/eps_ox,
so a line through flat-band voltage V_FB against equivalent oxide thickness T
gives the interface charge per area Q = -eps_ox*slope and the intercept Phi.
Phi = (effective gate work function - semiconductor work function)/e.
eps_ox = 3.9*eps_0 is the SiO2 permittivity used to define T.
The law is tested with a discretized Poisson equation in physical layers.
Lengths, charges and voltages are stored in SI units, work functions in eV.
"""
from itertools import product
import numpy as np
from scipy.constants import e, epsilon_0

NM = 1e-9
PER_CM2 = 1e4            # one cm^-2 expressed in m^-2
K_OX, K_HIGH = 3.9, 20.0
EPS_OX = K_OX * epsilon_0
CELL = 0.1 * NM          # equivalent thickness of one grid cell


def solve_flat_band(t_il, t_hk, phi, q_semi=0.0, q_mid=0.0,
                    dipole_sheet=0.0, rho=0.0):
    """Gate voltage giving zero field in the semiconductor.

    t_il, t_hk: equivalent thicknesses of SiO2 interlayer and high-k layer.
    q_semi, q_mid: sheet charges at the semiconductor and at the layer boundary.
    dipole_sheet: positive sheet one cell below an equal negative sheet.
    rho: uniform volume charge density.
    """
    n_il, n_hk = round(t_il / CELL), round(t_hk / CELL)
    eps = np.r_[np.full(n_il, EPS_OX), np.full(n_hk, K_HIGH * epsilon_0)]
    width = np.r_[np.full(n_il, CELL), np.full(n_hk, CELL * K_HIGH / K_OX)]
    charge = np.zeros(n_il + n_hk + 1)
    charge[0] += q_semi
    charge[n_il] += q_mid - dipole_sheet
    charge[n_il - 1] += dipole_sheet
    charge[:-1] += rho * width / 2
    charge[1:] += rho * width / 2
    g = eps / width
    matrix = (np.diag(g[:-1] + g[1:]) - np.diag(g[1:-1], 1)
              - np.diag(g[1:-1], -1))

    def semiconductor_displacement(gate_potential):
        rhs = charge[1:-1].copy()
        rhs[-1] += g[-1] * gate_potential
        potential = np.linalg.solve(matrix, rhs)
        return -g[0] * potential[0] - charge[0]

    d0 = semiconductor_displacement(0.0)
    d1 = semiconductor_displacement(1.0)
    return phi - d0 / (d1 - d0)


def fit_line(t, v):
    """Closed-form least-squares slope and intercept."""
    dt = t - t.mean()
    slope = np.sum(dt * (v - v.mean())) / np.sum(dt**2)
    return slope, v.mean() - slope * t.mean()


# Given data and extraction
T = np.array([2.0, 4.0, 6.0]) * NM
V = np.array([-0.35, -0.45, -0.55])
slope, phi = fit_line(T, V)
Q = -EPS_OX * slope
residual = np.max(np.abs(V - phi - slope * T))
assert residual < 1e-12
assert np.allclose(np.polyfit(T / NM, V, 1), [slope * NM, phi], atol=1e-12)

# The extracted values reproduce the data in both kinds of thickness series
fixed = 1.0 * NM
vary_il = np.array([solve_flat_band(t - fixed, fixed, phi, Q) for t in T])
vary_hk = np.array([solve_flat_band(fixed, t - fixed, phi, Q) for t in T])
assert np.allclose(vary_il, V, atol=1e-9)
assert np.allclose(vary_hk, V, atol=1e-9)

# Extraction recovers a different, negative charge from solver-made data
q_true, phi_true = -7e11 * PER_CM2 * e, 0.13
made = np.array([solve_flat_band(fixed, t - fixed, phi_true, q_true) for t in T])
s_made, p_made = fit_line(T, made)
assert abs(-EPS_OX * s_made / q_true - 1) < 1e-8
assert abs(p_made - phi_true) < 1e-9

# A second sheet charge makes the interpretation depend on the growth series
Q2 = 5e11 * PER_CM2 * e
shift2 = Q2 * fixed / EPS_OX
phi_il = phi + shift2
phi_hk = phi - shift2
Q1_hk = Q - Q2
same_il = np.array([solve_flat_band(t - fixed, fixed, phi_il, Q, Q2) for t in T])
same_hk = np.array([solve_flat_band(fixed, t - fixed, phi_hk, Q1_hk, Q2)
                    for t in T])
assert np.allclose(same_il, V, atol=1e-9)
assert np.allclose(same_hk, V, atol=1e-9)

# A fixed dipole changes the intercept only
sheet = 1e13 * PER_CM2 * e
dipole_shift = -sheet * CELL / EPS_OX
with_dipole = np.array([solve_flat_band(fixed, t - fixed, phi, Q,
                                        dipole_sheet=sheet) for t in T])
s_dip, p_dip = fit_line(T, with_dipole)
assert abs((s_dip - slope) * NM) < 1e-9
assert abs(p_dip - phi - dipole_shift) < 1e-9

# Independent voltage errors: formulas against all equal-size sign patterns
u = 0.010
S = np.sum((T - T.mean())**2)
u_slope = u / np.sqrt(S)
u_phi = u * np.sqrt(1 / len(T) + T.mean()**2 / S)
u_second = np.sqrt(6) * u
patterns = [np.array(p) * u for p in product([-1, 1], repeat=3)]
fits = np.array([np.polyfit(T / NM, V + p, 1) for p in patterns])
seconds = np.array([np.diff(V + p, 2)[0] for p in patterns])
assert np.allclose(fits.std(axis=0), [u_slope * NM, u_phi], rtol=1e-9)
assert abs(seconds.std() / u_second - 1) < 1e-9
u_Q = EPS_OX * u_slope

# Single SiO2 layer: bulk charge whose curvature equals one standard error
# of the second difference
a = T[1] - T[0]
rho = EPS_OX * u_second / a**2
bulk = np.array([solve_flat_band(t, 0.0, phi, Q, rho=rho) for t in T])
assert np.allclose(bulk - V, -rho * T**2 / (2 * EPS_OX), atol=1e-9)
assert abs(np.diff(bulk, 2)[0] + u_second) < 1e-9
s_bulk, p_bulk = fit_line(T, bulk)
bias_Q = rho * T.mean()
bias_phi = rho * (T.mean()**2 - 2 * a**2 / 3) / (2 * EPS_OX)
assert abs((-EPS_OX * s_bulk - Q) / bias_Q - 1) < 1e-7
assert abs(p_bulk - phi - bias_phi) < 1e-9

# Using a thickness that contains an extra constant changes the intercept
delta = 0.4 * NM
s_off, p_off = fit_line(T + delta, vary_hk)
offset_shift = -slope * delta
assert abs((s_off - slope) * NM) < 1e-9
assert abs(p_off - phi - offset_shift) < 1e-9

W_s = 4.90
W_eff = W_s + phi


def density(q):
    return q / e / PER_CM2


for t, v in zip(T, V):
    print(f"Input: EOT = {t/NM:.1f} nm, V_FB = {v:.2f} V")
print(f"Elementary charge = {e:.6e} C")
print(f"Vacuum permittivity = {epsilon_0:.6e} F/m")
print(f"SiO2 relative permittivity in EOT definition = {K_OX:.1f}")
print(f"SiO2 permittivity = {EPS_OX:.4e} F/m")
print(f"Mean EOT = {T.mean()/NM:.2f} nm")
print(f"Mean V_FB = {V.mean():.3f} V")
print(f"Sum of squared EOT deviations = {S/NM**2:.2f} nm^2")
print(f"Sum of EOT-voltage deviation products = "
      f"{np.sum((T-T.mean())*(V-V.mean()))/NM:.3f} V nm")
print(f"Slope = {slope*NM:.4f} V/nm = {slope:.4e} V/m")
print(f"Intercept Phi = {phi:.4f} V")
print(f"Interface charge Q = {Q:.4e} C/m^2 = {Q/PER_CM2:.4e} C/cm^2")
print(f"Interface charge number Q/e = {density(Q):.4e} cm^-2")
print(f"Chosen semiconductor work function = {W_s:.2f} eV")
print(f"Effective gate work function = {W_eff:.2f} eV")
print(f"High-k relative permittivity in solver = {K_HIGH:.1f}")
print(f"Fixed layer EOT in each series = {fixed/NM:.1f} nm")
print(f"Largest solver-data difference = "
      f"{'below 1e-9' if np.max(np.abs(vary_hk-V)) < 1e-9 else 'large'} V")
print(f"Chosen second charge Q2/e = {density(Q2):.2e} cm^-2")
print(f"Q2 voltage across fixed layer = {shift2*1e3:.2f} mV")
print(f"Interlayer varied: Q1/e = {density(Q):.4e} cm^-2, Phi = {phi_il:.4f} V")
print(f"High-k varied: Q1/e = {density(Q1_hk):.4e} cm^-2, Phi = {phi_hk:.4f} V")
print(f"Dipole sheet number = {density(sheet):.2e} cm^-2")
print(f"Dipole separation = {CELL/NM:.2f} nm")
print(f"Dipole shift of intercept = {dipole_shift*1e3:.2f} mV")
print(f"Chosen standard error of each V_FB = {u*1e3:.1f} mV")
print(f"Standard error of slope = {u_slope*NM*1e3:.3f} mV/nm")
print(f"Standard error of Q/e = {density(u_Q):.3e} cm^-2")
print(f"Standard error of intercept = {u_phi*1e3:.2f} mV")
print(f"Standard error of second difference = {u_second*1e3:.2f} mV")
print(f"Bulk charge number at that curvature in a pure silicon dioxide layer = {rho/e/1e6:.3e} cm^-3")
print(f"Resulting excess in fitted Q/e = {density(bias_Q):.3e} cm^-2")
print(f"Resulting shift of fitted intercept = {bias_phi*1e3:.2f} mV")
print(f"Chosen thickness offset = {delta/NM:.2f} nm")
print(f"Intercept shift from thickness offset = {offset_shift*1e3:.2f} mV")
print("success")
```

Running it gives:

```
Input: EOT = 2.0 nm, V_FB = -0.35 V
Input: EOT = 4.0 nm, V_FB = -0.45 V
Input: EOT = 6.0 nm, V_FB = -0.55 V
Elementary charge = 1.602177e-19 C
Vacuum permittivity = 8.854188e-12 F/m
SiO2 relative permittivity in EOT definition = 3.9
SiO2 permittivity = 3.4531e-11 F/m
Mean EOT = 4.00 nm
Mean V_FB = -0.450 V
Sum of squared EOT deviations = 8.00 nm^2
Sum of EOT-voltage deviation products = -0.400 V nm
Slope = -0.0500 V/nm = -5.0000e+07 V/m
Intercept Phi = -0.2500 V
Interface charge Q = 1.7266e-03 C/m^2 = 1.7266e-07 C/cm^2
Interface charge number Q/e = 1.0776e+12 cm^-2
Chosen semiconductor work function = 4.90 eV
Effective gate work function = 4.65 eV
High-k relative permittivity in solver = 20.0
Fixed layer EOT in each series = 1.0 nm
Largest solver-data difference = below 1e-9 V
Chosen second charge Q2/e = 5.00e+11 cm^-2
Q2 voltage across fixed layer = 23.20 mV
Interlayer varied: Q1/e = 1.0776e+12 cm^-2, Phi = -0.2268 V
High-k varied: Q1/e = 5.7764e+11 cm^-2, Phi = -0.2732 V
Dipole sheet number = 1.00e+13 cm^-2
Dipole separation = 0.10 nm
Dipole shift of intercept = -46.40 mV
Chosen standard error of each V_FB = 10.0 mV
Standard error of slope = 3.536 mV/nm
Standard error of Q/e = 7.620e+10 cm^-2
Standard error of intercept = 15.28 mV
Standard error of second difference = 24.49 mV
Bulk charge number at that curvature in a pure silicon dioxide layer = 1.320e+18 cm^-3
Resulting excess in fitted Q/e = 5.279e+11 cm^-2
Resulting shift of fitted intercept = 40.82 mV
Chosen thickness offset = 0.40 nm
Intercept shift from thickness offset = 20.00 mV
success
```
